# The 3/t Upper Bound on an Oxygen Hop Never Seen: a numerical check

```python
"""
Result under test: if a hop of constant rate k is never seen during a total
residence time t in its initial state, the 95 percent upper bound on k is
-ln(0.05)/t, about 3/t.
Symbols: alpha = 0.05, c = -ln(alpha), nu = total Arrhenius prefactor,
E = hop barrier, hot = simulation temperature, use = temperature of use.
The film model is a simple cubic lattice of sites with six equal hops,
a reflecting entry face and an absorbing exit face.
The parameters are round model values, not data for a particular film.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit, erf
from scipy.stats import beta, binom, chi2, gamma

alpha = 0.05
c = -np.log(alpha)
kB = const.k / const.e                      # eV/K

# ---- Event-by-event simulation, time in units of 1/k -------------------
rng = np.random.default_rng(12345)
n_traj, n_visits = 40000, 60
other_rate = 4.0                            # competing exits, units of k
stay = rng.exponential(1 / (1 + other_rate), (n_traj, n_visits))
is_hop = rng.random((n_traj, n_visits)) < 1 / (1 + other_rate)
clock = np.cumsum(stay, axis=1)             # residence time only
assert clock[:, -1].min() > c
silent = {}
for x in (1.0, 2.0, 3.0, c):
    silent[x] = np.mean(~np.any(is_hop & (clock <= x), axis=1))
    p = np.exp(-x)
    assert abs(silent[x] - p) < 5 * np.sqrt(p * (1 - p) / n_traj)

# Random exposure: observation ends at the twelfth competing exit.
n_exits = 12
no_hop = ~np.any(is_hop[:, :n_exits], axis=1)
fail_sim = np.mean(no_hop & (clock[:, n_exits - 1] > c))
fail_int = quad(lambda T: gamma.pdf(T, n_exits, scale=1 / other_rate)
                * np.exp(-T), c, 40)[0]
assert abs(fail_sim - fail_int) < 5 * np.sqrt(fail_int / n_traj)
assert fail_int < alpha

# Wall-clock misuse: the atom is away about half of the time.
away = 10.0
sub = np.array([[-(1 + away), away], [away, -away]])
wall_silent = expm(sub * c)[0].sum()
assert wall_silent > 3 * alpha

# ---- Priors and the case of one observed hop ----------------------------
flat = brentq(lambda x: quad(lambda y: np.exp(-y), 0, x)[0] - 0.95, 0.1, 9)
assert abs(flat - c) < 1e-8
root_prior = gamma.ppf(0.95, 0.5)
assert abs(erf(np.sqrt(root_prior)) - 0.95) < 1e-10
one_hop = brentq(lambda x: np.exp(-x) * (1 + x) - alpha, 1, 20)
assert abs(one_hop - chi2.ppf(0.95, 4) / 2) < 1e-8

# ---- Worked example ------------------------------------------------------
n_runs, run_time = 20, 5e-9                 # number, s
t = n_runs * run_time                       # s
T_hot, T_use = 1200.0, 673.0                # K
nu = 1e13                                   # 1/s
spacing, film = 0.2, 5.0                    # nm
target = 1800.0                             # s
k_up = c / t


def least_barrier(exposure, prefactor):
    """Barrier in eV at which silence has probability alpha."""
    def excess(E):
        log_rate = np.log(prefactor) - E / (kB * T_hot)
        return log_rate + np.log(exposure) - np.log(c)
    return brentq(excess, 0.0, 10.0, xtol=1e-13)


def use_rate(exposure, prefactor):
    """Largest allowed hop rate at the temperature of use, 1/s."""
    E = least_barrier(exposure, prefactor)
    return prefactor * np.exp(-E / (kB * T_use))


E_min = least_barrier(t, nu)
assert abs(E_min - kB * T_hot * np.log(nu * t / c)) < 1e-9
k_use = use_rate(t, nu)
ratio = T_hot / T_use
assert np.isclose(k_use, nu * (c / (nu * t)) ** ratio, rtol=1e-8)

# Mean crossing time from the generator matrix, time in units of 1/k.
N = round(film / spacing)
g = 1 / 6                                   # rate of each of six hops
Q = np.zeros((N, N))
for i in range(N):
    Q[i, i] = -g if i == 0 else -2 * g
    if i > 0:
        Q[i, i - 1] = g
    if i < N - 1:
        Q[i, i + 1] = g
M = np.linalg.solve(-Q, np.ones(N))[0]
assert np.isclose(M, 3 * N * (N + 1), rtol=1e-9)
crossed = 1 - expm(Q * M)[0].sum()
cross_min = M / k_use

# Exposure that guarantees the target mean crossing time.
log_t = brentq(lambda y: np.log(M / use_rate(np.exp(y), nu) / target),
               np.log(1e-9), np.log(1e-2))
t_need = np.exp(log_t)
assert np.isclose(t_need, c / nu * (nu * target / M) ** (1 / ratio),
                  rtol=1e-7)
k_need = M / target
E_need = least_barrier(t_need, nu)
assert np.isclose(nu * np.exp(-E_need / (kB * T_use)), k_need, rtol=1e-6)

# ---- Sizes of neglected effects -------------------------------------------
# Prefactor ten times smaller.
E_low_nu = least_barrier(t, nu / 10)
nu_factor = use_rate(t, nu / 10) / k_use
assert np.isclose(nu_factor, 10 ** (ratio - 1), rtol=1e-7)

# Hops that reverse between stored frames (shallow end state assumed).
frame, back = 10e-12, 1e11                  # s, 1/s
n_frames = round(t / frame)


def log_silence(k):
    G = np.array([[-k, k], [back, -back]])
    return n_frames * np.log(expm(G * frame)[0, 0])


k_frames = brentq(lambda k: log_silence(k) + c, 1e6, 1e9)
seen = (1 - np.exp(-back * frame)) / (back * frame)
assert np.isclose(k_frames, c / (seen * t), rtol=2e-3)

# Quantum factor: harmonic well and parabolic barrier, same frequency.
vib = 1e13                                  # Hz


def quantum_factor(T):
    u = const.h * vib / (const.k * T)
    tunnel = quad(lambda x: np.exp(-x) * expit(2 * np.pi * x / u),
                  -15, 50, points=[-1, 0, 1], limit=300)[0]
    levels = np.arange(2000)
    well = (1 / u) / np.sum(np.exp(-(levels + 0.5) * u))
    assert np.isclose(tunnel * well, np.sinh(u / 2) / np.sin(u / 2),
                      rtol=1e-6)
    return tunnel * well


q_hot, q_use = quantum_factor(T_hot), quantum_factor(T_use)

# Site disorder: each run starts in one randomly drawn site.
hidden = 1 - alpha ** (1 / n_runs)
assert np.isclose(hidden, beta.ppf(0.95, 1, n_runs), rtol=1e-8)
f_fast, k_fast = 0.10, 1e9                  # fraction, 1/s
m = np.arange(n_runs + 1)
mix_silent = np.sum(binom.pmf(m, n_runs, f_fast)
                    * np.exp(-m * k_fast * run_time))
mix_formula = (1 - f_fast + f_fast * np.exp(-k_fast * run_time)) ** n_runs
assert np.isclose(mix_silent, mix_formula, rtol=1e-9)
mean_rate = f_fast * k_fast                 # other sites taken as immobile
assert mean_rate > k_up and mix_silent > alpha

# ---- Output ----------------------------------------------------------------
print(f"c = -ln(0.05): {c:.4f}")
print(f"excess of 3 over c: {100 * (3 / c - 1):.2f} percent")
for x in (1.0, 2.0, 3.0):
    print(f"chance of no hop at kt={x:.0f}: formula {np.exp(-x):.4f}, "
          f"simulated {silent[x]:.4f}")
print(f"simulated chance of no hop at kt=c: {silent[c]:.4f}")
print(f"simulated trajectories: {n_traj}")
print(f"competing exit rate in simulation: {other_rate:.0f} k")
print(f"stop at competing exit number: {n_exits}")
print(f"failure chance, random stop: integral {fail_int:.4f}, "
      f"simulated {fail_sim:.4f}")
print(f"wall-clock example, leave and return rates: {away:.0f} k")
print(f"chance of no hop in wall-clock time c/k: {wall_silent:.3f}")
print(f"flat prior, 95 percent point of kt: {flat:.4f}")
print(f"prior k^(-1/2), 95 percent point of kt: {root_prior:.3f}")
print(f"bound on kt after one observed hop: {one_hop:.3f}")
print(f"runs: {n_runs}, length of each: {run_time * 1e9:.0f} ns")
print(f"total residence time t: {t * 1e9:.0f} ns")
print(f"simulation temperature: {T_hot:.0f} K")
print(f"temperature of use: {T_use:.0f} K")
print(f"kB*T hot: {kB * T_hot:.5f} eV, use: {kB * T_use:.5f} eV")
print(f"prefactor nu: {nu:.1e} 1/s")
print(f"upper bound on hop rate, hot: {k_up:.3e} 1/s")
print(f"nu*t/c: {nu * t / c:.4e}")
print(f"least barrier: {E_min:.3f} eV")
print(f"temperature ratio hot/use: {ratio:.4f}")
print(f"upper bound on hop rate, use: {k_use:.3e} 1/s")
print(f"site spacing: {spacing:.1f} nm, film: {film:.1f} nm")
print(f"number of spacings N: {N}")
print(f"mean crossing time times k, M: {M:.1f}")
print(f"least mean crossing time, use: {cross_min:.3f} s")
print(f"target mean crossing time: {target:.0f} s")
print(f"fraction across at the mean time: {crossed:.3f}")
print(f"hop rate allowed by target, use: {k_need:.3f} 1/s")
print(f"barrier needed for target: {E_need:.3f} eV")
print(f"exposure needed for target, hot: {t_need * 1e6:.2f} us")
print(f"exposure needed / exposure held: {t_need / t:.1f}")
print(f"least barrier if nu is 10 times smaller: {E_low_nu:.3f} eV")
print(f"rise of use-rate bound for that nu: factor {nu_factor:.2f}")
print(f"frame interval: {frame * 1e12:.0f} ps, return rate {back:.1e} 1/s")
print(f"fraction of hops seen in frames: {seen:.3f}")
print(f"hot rate bound with frame losses: {k_frames:.3e} 1/s")
print(f"vibration and barrier frequency: {vib:.1e} Hz")
print(f"quantum rate factor, hot: {q_hot:.4f}, use: {q_use:.4f}")
print(f"fast-site fraction that can stay hidden: {hidden:.3f}")
print(f"disorder example: fast fraction {f_fast:.2f}, "
      f"fast rate {k_fast:.1e} 1/s")
print(f"disorder example, mean rate: {mean_rate:.2e} 1/s")
print(f"disorder example, chance of no hop: {mix_silent:.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
c = -ln(0.05): 2.9957
excess of 3 over c: 0.14 percent
chance of no hop at kt=1: formula 0.3679, simulated 0.3658
chance of no hop at kt=2: formula 0.1353, simulated 0.1328
chance of no hop at kt=3: formula 0.0498, simulated 0.0497
simulated chance of no hop at kt=c: 0.0498
simulated trajectories: 40000
competing exit rate in simulation: 4 k
stop at competing exit number: 12
failure chance, random stop: integral 0.0128, simulated 0.0127
wall-clock example, leave and return rates: 10 k
chance of no hop in wall-clock time c/k: 0.226
flat prior, 95 percent point of kt: 2.9957
prior k^(-1/2), 95 percent point of kt: 1.921
bound on kt after one observed hop: 4.744
runs: 20, length of each: 5 ns
total residence time t: 100 ns
simulation temperature: 1200 K
temperature of use: 673 K
kB*T hot: 0.10341 eV, use: 0.05799 eV
prefactor nu: 1.0e+13 1/s
upper bound on hop rate, hot: 2.996e+07 1/s
nu*t/c: 3.3381e+05
least barrier: 1.315 eV
temperature ratio hot/use: 1.7831
upper bound on hop rate, use: 1.417e+03 1/s
site spacing: 0.2 nm, film: 5.0 nm
number of spacings N: 25
mean crossing time times k, M: 1950.0
least mean crossing time, use: 1.376 s
target mean crossing time: 1800 s
fraction across at the mean time: 0.629
hop rate allowed by target, use: 1.083 1/s
barrier needed for target: 1.731 eV
exposure needed for target, hot: 5.60 us
exposure needed / exposure held: 56.0
least barrier if nu is 10 times smaller: 1.077 eV
rise of use-rate bound for that nu: factor 6.07
frame interval: 10 ps, return rate 1.0e+11 1/s
fraction of hops seen in frames: 0.632
hot rate bound with frame losses: 4.739e+07 1/s
vibration and barrier frequency: 1.0e+13 Hz
quantum rate factor, hot: 1.0134, use: 1.0433
fast-site fraction that can stay hidden: 0.139
disorder example: fast fraction 0.10, fast rate 1.0e+09 1/s
disorder example, mean rate: 1.00e+08 1/s
disorder example, chance of no hop: 0.123
ALL CHECKS PASSED
```
